# Thickness dependence of tunnelling conductance through a 1 eV barrier: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: low-bias coherent tunnelling through a rectangular barrier
(height PHI above the Fermi level, relative mass M, thickness d) has a mode
conductance G = (2e^2/h) T that falls tenfold per L = ln(10)/(2 kappa), with
kappa = sqrt(2 m PHI)/hbar. The conductance per area has an extra factor near
1/d, so its local tenfold length is shorter.
Symbols: d thickness (nm), E energy from the Fermi level (eV), kp transverse
wave number (1/nm), EF electrode Fermi energy from its band bottom (eV),
V bias (volt). Electrodes have the free-electron mass.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import digamma
from scipy.integrate import quad

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m_e), eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
G0 = 2 * sc.e**2 / sc.h                            # siemens
PHI, M, EF = 1.0, 0.4, 5.0
D0 = 2.0                   # reference thickness, nm
EPS_OPT, GAP = 3.0, 7.8    # rough optical permittivity and gap (eV) of MgO
TEMP, SIGMA = 300.0, 0.1   # kelvin; rms roughness in nm
BREAKDOWN = 10.0           # rough breakdown field, MV/cm
KT = sc.k * TEMP / sc.e
kappa = np.sqrt(M * PHI / HB)
L_rule = np.log(10) / (2 * kappa)


def trans_formula(d, E=0.0, kp=0.0, ef=EF):
    """Matching formula; the complex root also covers E above the barrier."""
    q = np.sqrt(M * (PHI - E) / HB + kp**2 + 0j)
    k = np.sqrt((ef + E) / HB - kp**2)
    r = q / (M * k)
    return np.real(1 / (1 + 0.25 * (r + 1 / r)**2 * np.sinh(q * d)**2))


def trans_ode(d, E, V=0.0, kp=0.0, steps=600):
    """Integrate the Schroedinger equation from the right face to the left."""
    E = np.atleast_1d(np.asarray(E, float))
    k_left = np.sqrt((EF + E - V / 2) / HB - kp**2)
    k_right = np.sqrt((EF + E + V / 2) / HB - kp**2)
    y = np.array([np.ones_like(E) + 0j, 1j * k_right])  # psi, psi'/mass
    h = -d / steps

    def slope(x, s):
        top = PHI + V / 2 - V * x / d
        q2 = M * (top - E) / HB + kp**2
        return np.array([M * s[1], q2 * s[0] / M])

    for i in range(steps):
        x = d + i * h
        a = slope(x, y)
        b = slope(x + h / 2, y + h / 2 * a)
        c = slope(x + h / 2, y + h / 2 * b)
        g = slope(x + h, y + h * c)
        y = y + h / 6 * (a + 2 * b + 2 * c + g)
    incoming = 0.5 * (y[0] + y[1] / (1j * k_left))
    return k_right / k_left / np.abs(incoming)**2


def tenfold(func, d, step=0.02):
    """Local thickness increase for a tenfold fall of func."""
    return np.log(10) * 2 * step / np.log(func(d - step) / func(d + step))


# Matching formula against direct integration, normal and oblique incidence
for d in (0.3, 1.0, 2.0, 3.0):
    for kp in (0.0, 2.0):
        for E in (-0.3, 0.0, 0.4):
            exact = trans_ode(d, E, kp=kp)[0]
            assert abs(trans_formula(d, E, kp) / exact - 1) < 1e-5

# Tenfold length from direct integration, and its independence of EF
L_ode = tenfold(lambda d: trans_ode(d, 0.0)[0], D0)
assert abs(L_ode / L_rule - 1) < 1e-4
L_ef = [tenfold(lambda d: trans_formula(d, ef=ef), D0) for ef in (2., 10.)]
assert max(abs(np.array(L_ef) / L_rule - 1)) < 1e-4
r0 = kappa / (M * np.sqrt(EF / HB))
P = 16 / (r0 + 1 / r0)**2
assert abs(P * np.exp(-2 * kappa * D0) / trans_ode(D0, 0.0)[0] - 1) < 1e-4

# Current integral through the tilted barrier at zero temperature
nodes8, weights8 = np.polynomial.legendre.leggauss(8)


def chord(d, V):
    """I/V in siemens for one mode."""
    return G0 * 0.5 * np.sum(weights8 * trans_ode(d, V / 2 * nodes8, V))


assert abs(chord(D0, 1e-3) / (G0 * trans_formula(D0)) - 1) < 1e-4
g_zero = G0 * trans_ode(D0, 0.0)[0]
bias_dev = chord(D0, 0.1) / g_zero - 1
half_dev = chord(D0, 0.05) / g_zero - 1
assert abs(bias_dev / half_dev - 4) < 0.2      # leading correction is V^2
L_bias = tenfold(lambda d: chord(d, 0.1), D0)

# Sum over transverse wave numbers
kF = np.sqrt(EF / HB)
gx, gw = np.polynomial.legendre.leggauss(200)
kps, kws = kF * (gx + 1) / 2, kF * gw / 2


def area_g(d):
    """Conductance per area, S/um^2, with the full transmission."""
    t = trans_formula(d, 0.0, kps)
    return G0 * np.sum(kws * kps * t) / (2 * np.pi) * 1e6


def area_formula(d):
    pre = (kappa / d + 1 / (2 * d**2)) / (2 * np.pi)
    return G0 / 2 * P * pre * np.exp(-2 * kappa * d) * 1e6


def area_length_formula(d):
    x = 2 * kappa * d
    return np.log(10) / (2 * kappa + (x + 2) / (x + 1) / d)


for d in (1.0, 2.0, 3.0):
    num = quad(lambda k: k * np.exp(-2 * d * (np.hypot(kappa, k) - kappa)),
               0, 40, epsabs=1e-12, limit=200)[0] / (2 * np.pi)
    closed = (kappa / (2 * d) + 1 / (4 * d**2)) / (2 * np.pi)
    assert abs(num / closed - 1) < 1e-7
    # the closed form holds P at its normal-incidence value: percent-level gap
    assert abs(area_formula(d) / area_g(d) - 1) < 0.15
    assert abs(area_length_formula(d) / tenfold(area_g, d) - 1) < 0.03
    assert tenfold(area_g, d) < L_rule
assert abs(tenfold(area_g, 30.0) / L_rule - 1) < 0.01   # thick limit


# Image force between two metal plates
def image_energy(u, d):
    s = -0.5 * (digamma(u) + digamma(1 - u)) - np.euler_gamma
    return -COULOMB / (2 * EPS_OPT * d) * s


n_img = np.arange(1, 200001)
for u in (0.1, 0.5, 0.8):
    pairs = 1 / n_img - 0.5 / (n_img - u) - 0.5 / (n_img + u)
    direct = COULOMB / (2 * EPS_OPT * D0) * (-0.5 / u + np.sum(pairs))
    assert abs(image_energy(u, D0) / direct - 1) < 1e-7


def wkb(d, kp=0.0, image=False, gap=np.inf, n=4000):
    """Semiclassical exponent 2*integral of the decay constant."""
    u = (np.arange(n) + 0.5) / n
    top = PHI + (image_energy(u, d) if image else 0 * u)
    q2 = M * top * (1 - top / gap) / HB
    q2 = q2[None, :] + np.atleast_1d(kp)[:, None]**2
    return 2 * d * np.mean(np.sqrt(np.clip(q2, 0, None)), axis=1)


def wkb_area(d):
    return np.sum(kws * kps * np.exp(-wkb(d, kps, True, GAP)))


L_image = tenfold(lambda d: np.exp(-wkb(d, image=True)[0]), D0, 0.05)
L_band = tenfold(lambda d: np.exp(-wkb(d, gap=GAP)[0]), D0, 0.05)
image_gain = np.exp(wkb(D0)[0] - wkb(D0, image=True)[0])
band_gain = np.exp(wkb(D0)[0] - wkb(D0, gap=GAP)[0])
L_all = tenfold(wkb_area, D0, 0.05)
assert L_image > L_rule and L_band > L_rule
assert abs(L_all / 0.36 - 1) < 0.10

# Room temperature: thermal average of the full transmission
Es = np.linspace(-0.8, 1.2, 4000)
window = 1 / (4 * KT * np.cosh(Es / (2 * KT))**2) * (Es[1] - Es[0])


def warm(d):
    return np.sum(window * trans_formula(d, Es))


thermal_gain = warm(D0) / trans_formula(D0)
arg = np.pi * KT * kappa * D0 / PHI
thermal_formula = arg / np.sin(arg)
assert abs(thermal_gain / thermal_formula - 1) < 0.01
L_warm = tenfold(warm, D0)
over = Es > PHI
over_share = np.sum((window * trans_formula(D0, Es))[over]) / warm(D0)

# Roughness: average over a normal distribution of thickness
hx, hw = np.polynomial.hermite_e.hermegauss(20)


def rough(d):
    return np.sum(hw * trans_formula(d + SIGMA * hx)) / np.sum(hw)


rough_gain = rough(D0) / trans_formula(D0)
rough_formula = np.exp(2 * (kappa * SIGMA)**2)
assert abs(rough_gain / rough_formula - 1) < 1e-3
L_rough = tenfold(rough, D0)
assert abs(L_rough / L_rule - 1) < 1e-3

print(f"Barrier {PHI:.1f} eV, mass {M:.1f} m_e, electrode EF {EF:.1f} eV")
print(f"hbar^2/(2 m_e) = {HB:.6f} eV nm^2")
print(f"kappa = {kappa:.4f} 1/nm, 2 kappa = {2*kappa:.4f} 1/nm")
print(f"Tenfold length ln10/(2 kappa) = {L_rule:.4f} nm")
print(f"  same in bohr = {L_rule*1e-9/sc.value('Bohr radius'):.4f}")
print(f"Same from Schroedinger integration at 2 nm = {L_ode:.4f} nm")
print(f"Same for EF = 2 and 10 eV: {L_ef[0]:.4f}, {L_ef[1]:.4f} nm")
print(f"Electrode wave number kF = {kF:.3f} 1/nm")
print(f"Matching ratio r = {r0:.4f}, prefactor P = {P:.4f}")
print(f"Conductance quantum 2e^2/h = {G0:.4e} S")
print("d(nm)  T(mode)    G/A(S/um^2) RA(ohm um^2) L_mode L_area(nm)")
for d in (1.0, 1.5, 2.0, 2.5, 3.0):
    ga = area_g(d)
    print(f"{d:.1f}   {trans_formula(d):.3e}  {ga:.3e}   {1/ga:.3e}  "
          f"  {tenfold(trans_formula, d):.4f} {tenfold(area_g, d):.4f}")
print("Area tenfold length, closed form, at 1, 2, 3 nm: "
      + ", ".join(f"{area_length_formula(d):.4f}" for d in (1., 2., 3.))
      + " nm")
print(f"G/A closed form at 2 nm = {area_formula(D0):.3e} S/um^2")
for d in (1.0, 2.0):
    fm = trans_formula(d) / trans_formula(d + 0.36)
    fa = area_g(d) / area_g(d + 0.36)
    print(f"Adding 0.36 nm to {d:.0f} nm: mode /{fm:.2f}, area /{fa:.2f}")
print("Neglected effects at 2 nm (gain = factor on conductance, but for \nimage force and two-band only the ratio of semiclassical exponentials):")
print(f"Image force, permittivity {EPS_OPT:.1f}: mid-barrier shift "
      f"{image_energy(0.5, D0):.3f} eV")
print(f"  gain {image_gain:.2f}, tenfold length {L_image:.4f} nm")
print(f"Two-band dispersion, gap {GAP:.1f} eV: gain {band_gain:.2f}, "
      f"length {L_band:.4f} nm")
print(f"Image + two-band + transverse sum: length {L_all:.4f} nm")
print(f"Temperature {TEMP:.0f} K, kT = {KT:.5f} eV: gain {thermal_gain:.4f}")
print(f"  sine formula {thermal_formula:.4f}, length {L_warm:.4f} nm")
print(f"  share carried above the barrier top = {over_share:.1e}")
print(f"Bias 0.1 V: I/V up by {100*bias_dev:.2f} %, length {L_bias:.4f} nm")
print(f"Bias 0.05 V: I/V up by {100*half_dev:.2f} %")
print(f"Field at 0.1 V = {0.1/D0*10:.2f} MV/cm; rough breakdown "
      f"{BREAKDOWN:.0f} MV/cm is {BREAKDOWN*D0/10:.1f} V")
print(f"Roughness {SIGMA:.1f} nm rms: gain {rough_gain:.3f}, "
      f"length {L_rough:.4f} nm")
print("ALL CHECKS PASSED")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 129, in <module>
    assert abs(tenfold(area_g, 30.0) / L_rule - 1) < 0.01   # thick limit
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was numerical, not physical: in the thick-barrier test at 30 nm, the squared hyperbolic sine in the matching formula exceeded the floating-point range for the most oblique waves, so the sum over directions was not a number and the comparison failed. The same formula is now written with the decaying exponential exp(−2qd), which cannot overflow, where q is the decay constant inside the barrier. No test, tested quantity, tolerance or example parameter has changed.

Diff:

```diff
@@ -28,9 +28,14 @@
 
 def trans_formula(d, E=0.0, kp=0.0, ef=EF):
-    """Matching formula; the complex root also covers E above the barrier."""
+    """Matching formula 1/(1 + (r+1/r)^2 sinh(q d)^2 / 4).
+
+    It is written with w = exp(-2 q d), so thick barriers cannot overflow.
+    The complex root also covers E above the barrier.
+    """
     q = np.sqrt(M * (PHI - E) / HB + kp**2 + 0j)
     k = np.sqrt((ef + E) / HB - kp**2)
     r = q / (M * k)
-    return np.real(1 / (1 + 0.25 * (r + 1 / r)**2 * np.sinh(q * d)**2))
+    w = np.exp(-2 * q * d)
+    return np.real(w / (w + (r + 1 / r)**2 * (1 - w)**2 / 16))
 
 
```

After the repair:

```
Barrier 1.0 eV, mass 0.4 m_e, electrode EF 5.0 eV
hbar^2/(2 m_e) = 0.038100 eV nm^2
kappa = 3.2402 1/nm, 2 kappa = 6.4804 1/nm
Tenfold length ln10/(2 kappa) = 0.3553 nm
  same in bohr = 6.7145
Same from Schroedinger integration at 2 nm = 0.3553 nm
Same for EF = 2 and 10 eV: 0.3553, 0.3553 nm
Electrode wave number kF = 11.456 1/nm
Matching ratio r = 0.7071, prefactor P = 3.5556
Conductance quantum 2e^2/h = 7.7481e-05 S
d(nm)  T(mode)    G/A(S/um^2) RA(ohm um^2) L_mode L_area(nm)
1.0   5.439e-03  1.339e-01   7.466e+00    0.3562 0.3020
1.5   2.134e-04  3.308e-03   3.023e+02    0.3554 0.3185
2.0   8.359e-06  9.400e-05   1.064e+04    0.3553 0.3274
2.5   3.273e-07  2.882e-06   3.469e+05    0.3553 0.3330
3.0   1.282e-08  9.267e-08   1.079e+07    0.3553 0.3367
Area tenfold length, closed form, at 1, 2, 3 nm: 0.3024, 0.3282, 0.3371 nm
G/A closed form at 2 nm = 8.994e-05 S/um^2
Adding 0.36 nm to 1 nm: mode /10.29, area /14.63
Adding 0.36 nm to 2 nm: mode /10.31, area /12.36
Neglected effects at 2 nm (gain = factor on conductance, but for 
image force and two-band only the ratio of semiclassical exponentials):
Image force, permittivity 3.0: mid-barrier shift -0.166 eV
  gain 35.90, tenfold length 0.3784 nm
Two-band dispersion, gap 7.8 eV: gain 2.36, length 0.3805 nm
Image + two-band + transverse sum: length 0.3690 nm
Temperature 300 K, kT = 0.02585 eV: gain 1.0449
  sine formula 1.0477, length 0.3579 nm
  share carried above the barrier top = 1.1e-13
Bias 0.1 V: I/V up by 1.69 %, length 0.3563 nm
Bias 0.05 V: I/V up by 0.42 %
Field at 0.1 V = 0.50 MV/cm; rough breakdown 10 MV/cm is 2.0 V
Roughness 0.1 nm rms: gain 1.234, length 0.3553 nm
ALL CHECKS PASSED
```
